**Acid loss and frozen Poisson rates: one mean deprotection curve**

The program compares two explanations of nonexponential deprotection, both giving $P(t)=\exp[-m(1-e^{-rt})]$. Here $P$ is the mean protected fraction, $r$ is the acid loss rate or the unit of frozen site rate, and $m$ is the ratio of the initial deprotection rate to $r$. It asserts that integrated rate equations and an explicit Poisson sum agree; at 60 s both give 0.174, against 0.050 for an exponential with the same initial rate. A master equation confirms that mixtures of the two pictures share this mean curve, while the joint survival of two neighbouring sites differs. Further assertions cover second-order acid loss, doubled dose, re-exposure and the plateau at a higher temperature. Dose and re-exposure do not separate first-order acid loss from frozen acid counts, but they do separate both from intrinsic site multipliers without loss. A diffusion calculation, checked in its frozen and fast limits, shows that acid motion at 1 nm²/s nearly removes the curvature due to frozen counts. The output also gives the effects of wafer warm-up and of acids created in pairs.

## Numerical check

```python
"""Result under test: first-order acid loss and frozen Poisson-distributed site
rates give the same mean protected fraction
    P(t) = exp(-m * (1 - exp(-r*t))).
Loss picture:   dP/dt = -k*a*P, da/dt = -q*a, so r = q and m = k*a0/q.
Static picture: site rate n*r for ever, n Poisson distributed with mean m.
Mixed family:   mu acids in reach on average, each acting at rate kappa and
dying at rate q; static share s = kappa/(kappa+q).
Units: nm, s, eV, K. Parameters are round, rough values for a KrF resist.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm, solve_banded
from scipy.optimize import curve_fit
from scipy.stats import gamma, poisson

acid0 = 0.05          # acid density, nm^-3
k_dep = 1.0           # deprotection constant, nm^3/s
q_loss = 0.02         # acid loss rate, 1/s
bake = 60.0           # bake time, s
temp_bake = 383.15    # K
temp_hot = 393.15     # K
temp_room = 296.15    # K
warm_time = 3.0       # wafer warm-up time constant, s
energy_dep = 1.2      # activation energy of deprotection, eV
energy_loss = 0.6     # activation energy of acid loss, eV
acid_diffusion = 1.0  # nm^2/s
contact_radius = 1.0  # reach of a mobile acid, nm
kb = constants.k / constants.e
m = k_dep * acid0 / q_loss
r = q_loss
counts = np.arange(200)


def mean_curve(t, mean_number, rate):
    return np.exp(-mean_number * (1 - np.exp(-rate * t)))


def arrhenius(energy, temperature):
    return np.exp(-energy / kb * (1 / temperature - 1 / temp_bake))


def loss_bake(acid, protected, duration, temperature=lambda t: temp_bake,
              order=1):
    """Integrate the rate equations; return final acid and protected fraction."""
    def slope(t, y):
        temp = temperature(t)
        k = k_dep * arrhenius(energy_dep, temp)
        q = q_loss * arrhenius(energy_loss, temp)
        return [-q * y[0] * (y[0] / acid0) ** (order - 1), -k * y[0] * y[1]]
    sol = solve_ivp(slope, (0, duration), [acid, protected],
                    rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


def static_sum(t, mean_number=m, rate=r):
    return np.sum(poisson.pmf(counts, mean_number) * np.exp(-counts * rate * t))


print(f"acid density {acid0:.3f} nm^-3; k {k_dep:.2f} nm^3/s; "
      f"loss rate {q_loss:.3f} 1/s")
print(f"bake {bake:.0f} s at {temp_bake:.2f} K")
print(f"initial deprotection rate {k_dep*acid0:.4f} 1/s; m = {m:.3f}")

# The two pictures, each from its own definition
for t in (15.0, 30.0, 60.0, 120.0):
    by_loss = loss_bake(acid0, 1.0, t)[1]
    by_static = static_sum(t)
    assert abs(by_loss - by_static) < 1e-7
    assert abs(by_loss - mean_curve(t, m, r)) < 1e-7
    print(f"t {t:5.0f} s: P loss {by_loss:.6f}, static {by_static:.6f}, "
          f"exponential {np.exp(-k_dep*acid0*t):.6f}")
p_bake = static_sum(bake)
plateau = loss_bake(acid0, 1.0, 1500.0)[1]
assert abs(plateau - poisson.pmf(0, m)) < 1e-7
print(f"plateau of P at long time {plateau:.5f}")

# Frozen-rate weights recovered from the loss curve as a series in exp(-r*t)
circle = np.exp(2j * np.pi * np.arange(64) / 64)
complex_times = -np.log(circle) / q_loss
weights = np.fft.fft(mean_curve(complex_times, m, q_loss)).real / 64
assert np.max(np.abs(weights - poisson.pmf(np.arange(64), m))) < 1e-12
print("weights of rates 0,r,2r,3r,4r:",
      " ".join(f"{x:.4f}" for x in weights[:5]))


# Slowing of the static curve: depletion of fast sites
def survivor_rates(t):
    w = poisson.pmf(counts, m) * np.exp(-counts * r * t)
    w = w / w.sum()
    mean = np.sum(w * counts * r)
    return mean, np.sum(w * (counts * r - mean) ** 2)


step = 0.01
hazard, variance = survivor_rates(bake)
hazard_slope = (survivor_rates(bake + step)[0]
                - survivor_rates(bake - step)[0]) / (2 * step)
log_slope = (np.log(static_sum(bake + step))
             - np.log(static_sum(bake - step))) / (2 * step)
assert abs(hazard_slope + variance) < 1e-6 * variance
assert abs(hazard + log_slope) < 1e-6 * hazard
assert abs(hazard - k_dep * loss_bake(acid0, 1.0, bake)[0]) < 1e-8
print(f"static survivors at {bake:.0f} s: mean rate {hazard:.5f} 1/s, "
      f"variance {variance:.3e} 1/s^2")


# Mixed family: master equation for the number of live acids in reach
def live_acids(share, t, sites=1):
    kappa, q, mu = share * r, (1 - share) * r, m / share
    n = np.arange(101)
    generator = np.diag(-n * (sites * kappa + q)) + np.diag(n[1:] * q, 1)
    return expm(generator * t) @ poisson.pmf(n, mu)


def log_pair_excess(share, t):
    return 2 * m * ((1 - np.exp(-r * t))
                    - (1 - np.exp(-(1 + share) * r * t)) / (1 + share))


previous = np.inf
for share in (1.0, 0.5, 0.1):
    single = live_acids(share, bake)
    pair = live_acids(share, bake, sites=2).sum()
    excess = np.log(pair / single.sum() ** 2)
    assert abs(single.sum() - p_bake) < 1e-9
    mean_live = single @ np.arange(101) / single.sum()
    assert abs(mean_live - m / share * np.exp(-r * bake)) < 1e-7
    assert abs(excess - log_pair_excess(share, bake)) < 1e-7
    assert 0 < excess < previous
    previous = excess
    print(f"static share {share:.1f}: acids in reach {m/share:.1f}, "
          f"P {single.sum():.5f}, pair P2 {pair:.5f}, ln(P2/P^2) {excess:.4f}")
print(f"uncorrelated pair, P^2 = {p_bake**2:.5f}")

# Second-order loss against gamma-distributed frozen rates
second = loss_bake(acid0, 1.0, bake, order=2)[1]
gamma_mean = quad(lambda x: gamma.pdf(x, m) * np.exp(-x * r * bake),
                  0, 80, epsabs=1e-11, limit=200)[0]
assert abs(second - gamma_mean) < 1e-7
assert abs(second - (1 + r * bake) ** (-m)) < 1e-7
print(f"second-order loss, same initial rates: P({bake:.0f} s) {second:.5f}")

# Doubled dose, then re-exposure with the original dose between two bakes
dose_loss = loss_bake(2 * acid0, 1.0, bake)[1]
dose_count = static_sum(bake, mean_number=2 * m)
dose_intrinsic = static_sum(bake, rate=2 * r)
assert abs(dose_loss - dose_count) < 1e-7
assert dose_intrinsic - dose_loss > 0.05
print(f"double dose, P({bake:.0f} s): loss {dose_loss:.5f}, "
      f"frozen counts {dose_count:.5f}, intrinsic {dose_intrinsic:.5f}")
acid_left, protected_left = loss_bake(acid0, 1.0, bake)
again_loss = loss_bake(acid_left + acid0, protected_left, bake)[1]
old, new = np.meshgrid(np.arange(40), np.arange(40))
joint = poisson.pmf(old, m) * poisson.pmf(new, m)
again_count = np.sum(joint * np.exp(-old * r * bake)
                     * np.exp(-(old + new) * r * bake))
again_intrinsic = static_sum(3 * bake)  # second bake runs at twice the rate
assert abs(again_loss - again_count) < 1e-7
assert again_intrinsic - again_loss > 0.05
print(f"re-exposed, second {bake:.0f} s bake: loss {again_loss:.5f}, "
      f"frozen counts {again_count:.5f}, intrinsic {again_intrinsic:.5f}")

# Plateau after a hotter bake
hot_loss = loss_bake(acid0, 1.0, 1500.0, lambda t: temp_hot)[1]
hot_static = static_sum(1500.0, rate=r * arrhenius(energy_dep, temp_hot))
m_hot = m * np.exp((energy_dep - energy_loss) / kb
                   * (1 / temp_bake - 1 / temp_hot))
assert abs(hot_loss - np.exp(-m_hot)) < 1e-7
assert abs(hot_static - plateau) < 1e-7
print(f"activation energies: deprotection {energy_dep:.2f} eV, "
      f"loss {energy_loss:.2f} eV")
print(f"plateau at {temp_hot:.2f} K: loss {hot_loss:.5f} (m {m_hot:.3f}), "
      f"frozen counts {hot_static:.5f}")


# Independent diffusing point acids: finite volumes in spherical shells
def point_acid_curve(radius, kappa, q, diffusion, cells, steps):
    dr = radius / cells
    size = int(60.0 / dr)
    edges = dr * np.arange(size + 1)
    volume = 4 * np.pi / 3 * np.diff(edges ** 3)
    exchange = 4 * np.pi * edges[1:-1] ** 2 * diffusion / dr
    source = kappa * (np.arange(size) < cells)
    diagonal = source + q
    diagonal[:-1] += exchange / volume[:-1]
    diagonal[1:] += exchange / volume[1:]
    upper, lower = -exchange / volume[:-1], -exchange / volume[1:]
    h = bake / steps
    band = np.zeros((3, size))
    band[0, 1:] = h / 2 * upper
    band[1] = 1 + h / 2 * diagonal
    band[2, :-1] = h / 2 * lower
    w = np.zeros(size)
    result = [1.0]
    for _ in range(steps):
        change = diagonal * w
        change[:-1] += upper * w[1:]
        change[1:] += lower * w[:-1]
        w = solve_banded((1, 1), band, w - h / 2 * change + h * source)
        result.append(np.exp(-acid0 * volume @ w))
    return np.array(result)


contact_volume = 4 * np.pi / 3 * contact_radius ** 3
kappa_contact = k_dep / contact_volume
mobile = (contact_radius, kappa_contact, q_loss)
frozen_p = point_acid_curve(*mobile, 0.0, 10, 600)[-1]
total_rate = kappa_contact + q_loss
frozen_m = acid0 * contact_volume * kappa_contact / total_rate
assert abs(frozen_p - mean_curve(bake, frozen_m, total_rate)) < 1e-4
fast_p = point_acid_curve(*mobile, 100.0, 10, 600)[-1]
assert abs(np.log(fast_p) / np.log(p_bake) - 1) < 5e-3
coarse = point_acid_curve(*mobile, acid_diffusion, 10, 600)
fine = point_acid_curve(*mobile, acid_diffusion, 20, 1200)
mesh_shift = abs(fine[-1] - coarse[-1])
assert mesh_shift < 1e-3
times = np.linspace(0, bake, len(fine))
fit, _ = curve_fit(mean_curve, times, fine, p0=(m, r))
residual = np.max(np.abs(mean_curve(times, *fit) - fine))
assert residual < 5e-3
print(f"mobile acid: D {acid_diffusion:.2f} nm^2/s, reach "
      f"{contact_radius:.2f} nm, rate in reach {kappa_contact:.4f} 1/s")
print(f"loss with diffusing acid: P({bake:.0f} s) {fine[-1]:.5f}, "
      f"well mixed {p_bake:.5f}")
print(f"mesh and time-step shift of P {mesh_shift:.1e}")
print(f"refit: m {fit[0]:.3f}, r {fit[1]:.5f} 1/s, "
      f"largest residual in P {residual:.1e}")

# Frozen acid counts: required reach, and what acid motion does to them
static_volume = m / acid0
static_radius = (3 * static_volume / (4 * np.pi)) ** (1 / 3)
print(f"static picture needs reach {static_radius:.3f} nm "
      f"({static_volume:.1f} nm^3)")
print(f"rms acid displacement in {bake:.0f} s at D {acid_diffusion:.2f} "
      f"nm^2/s: {np.sqrt(6*acid_diffusion*bake):.2f} nm")
moving = []
for diffusion in (0.0, 0.001, acid_diffusion):
    rough = point_acid_curve(static_radius, r, 0.0, diffusion, 20, 600)[-1]
    value = point_acid_curve(static_radius, r, 0.0, diffusion, 40, 1200)[-1]
    assert abs(value - rough) < 2e-3
    moving.append(value)
    print(f"no loss, D {diffusion:.3f} nm^2/s: P({bake:.0f} s) {value:.5f} "
          f"(mesh shift {abs(value-rough):.1e})")
assert abs(moving[0] - p_bake) < 1e-5
assert moving[0] > moving[1] > moving[2] > np.exp(-k_dep * acid0 * bake)
assert moving[2] < 0.07


# Warm-up of the wafer and acids born in pairs
def warm_up(t):
    return temp_bake - (temp_bake - temp_room) * np.exp(-t / warm_time)


warm_loss = loss_bake(acid0, 1.0, bake, warm_up)[1]
effective_time = quad(lambda t: arrhenius(energy_dep, warm_up(t)),
                      0, bake, epsabs=1e-9, limit=200)[0]
warm_static = static_sum(effective_time)
print(f"warm-up from {temp_room:.2f} K, time constant {warm_time:.1f} s: "
      f"P loss {warm_loss:.5f}, static {warm_static:.5f}")
paired = np.sum(poisson.pmf(counts, m / 2) * np.exp(-2 * counts * r * bake))
assert abs(paired - mean_curve(bake, m / 2, 2 * r)) < 1e-10
print(f"frozen acids born in pairs: P({bake:.0f} s) {paired:.5f}")

print("checks complete")
```

It prints:

```
acid density 0.050 nm^-3; k 1.00 nm^3/s; loss rate 0.020 1/s
bake 60 s at 383.15 K
initial deprotection rate 0.0500 1/s; m = 2.500
t    15 s: P loss 0.523115, static 0.523115, exponential 0.472367
t    30 s: P loss 0.323689, static 0.323689, exponential 0.223130
t    60 s: P loss 0.174294, static 0.174294, exponential 0.049787
t   120 s: P loss 0.102982, static 0.102982, exponential 0.002479
plateau of P at long time 0.08208
weights of rates 0,r,2r,3r,4r: 0.0821 0.2052 0.2565 0.2138 0.1336
static survivors at 60 s: mean rate 0.01506 1/s, variance 3.012e-04 1/s^2
static share 1.0: acids in reach 2.5, P 0.17429, pair P2 0.10298, ln(P2/P^2) 1.2208
static share 0.5: acids in reach 5.0, P 0.17429, pair P2 0.06189, ln(P2/P^2) 0.7117
static share 0.1: acids in reach 25.0, P 0.17429, pair P2 0.03575, ln(P2/P^2) 0.1628
uncorrelated pair, P^2 = 0.03038
second-order loss, same initial rates: P(60 s) 0.13930
double dose, P(60 s): loss 0.03038, frozen counts 0.03038, intrinsic 0.10298
re-exposed, second 60 s bake: loss 0.01795, frozen counts 0.01795, intrinsic 0.08789
activation energies: deprotection 1.20 eV, loss 0.60 eV
plateau at 393.15 K: loss 0.01889 (m 3.969), frozen counts 0.08208
mobile acid: D 1.00 nm^2/s, reach 1.00 nm, rate in reach 0.2387 1/s
loss with diffusing acid: P(60 s) 0.19910, well mixed 0.17429
mesh and time-step shift of P 8.8e-05
refit: m 2.270, r 0.02061 1/s, largest residual in P 1.6e-03
static picture needs reach 2.285 nm (50.0 nm^3)
rms acid displacement in 60 s at D 1.00 nm^2/s: 18.97 nm
no loss, D 0.000 nm^2/s: P(60 s) 0.17429 (mesh shift 3.9e-08)
no loss, D 0.001 nm^2/s: P(60 s) 0.15802 (mesh shift 7.6e-04)
no loss, D 1.000 nm^2/s: P(60 s) 0.05459 (mesh shift 4.8e-06)
warm-up from 296.15 K, time constant 3.0 s: P loss 0.21150, static 0.19913
frozen acids born in pairs: P(60 s) 0.32091
checks complete
```
